# Closed Kinetic and Inverse-Distance Matrices in the Orthonormal Laguerre Basis: test program

```python
"""
Result under test (atomic units). Radial basis, n = 0, 1, 2, ... :
  phi_n(r) = sqrt(lam)/g_n * x^(l+1) exp(-x/2) L_n^(2l+2)(x),  x = lam*r,
  g_n^2 = (n+2l+2)!/n!,  orthonormal with measure dr.
With a = min(m,n), b = max(m,n) and T = -1/2 d2/dr2 + l(l+1)/(2 r^2):
  <m|1/r|n> = lam/(2l+2) * g_a/g_b
  <m|T|n>   = -lam^2/8 delta_mn + lam^2/4 * (2a+2l+3)/(2l+3) * g_a/g_b
Sturmians: S_k = x^(l+1) exp(-x/2) L_k^(2l+1)(x), weight w_k = (k+2l+1)!/k!.
Z is the nuclear charge, N the number of basis functions.
"""
from math import factorial

import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.special import eval_genlaguerre


def g_squared(n, l):
    return factorial(n + 2*l + 2) // factorial(n)


def sturmian_weight(k, l):
    return factorial(k + 2*l + 1) // factorial(k)


def closed_matrices(N, l, lam):
    """Matrices of 1/r and T from the derived formulas."""
    g = np.sqrt([float(g_squared(n, l)) for n in range(N)])
    idx = np.arange(N)
    small = np.minimum.outer(idx, idx)
    large = np.maximum.outer(idx, idx)
    ratio = g[small] / g[large]
    inv_r = lam / (2*l + 2) * ratio
    kinetic = lam**2/4 * (2*small + 2*l + 3)/(2*l + 3) * ratio
    kinetic -= lam**2/8 * np.eye(N)
    return inv_r, kinetic


nodes, weights = np.polynomial.legendre.leggauss(300)
X_MAX = 120.0
x_grid = 0.5 * X_MAX * (nodes + 1)
x_weights = 0.5 * X_MAX * weights


def quadrature_matrices(N, l, lam):
    """Overlap, 1/r, T and r matrices by integration of the definition."""
    r = x_grid / lam
    wr = x_weights / lam
    phi, dphi = [], []
    for n in range(N):
        front = np.sqrt(lam / g_squared(n, l))
        front = front * x_grid**(l + 1) * np.exp(-x_grid/2)
        lag = eval_genlaguerre(n, 2*l + 2, x_grid)
        dlag = np.zeros_like(x_grid)
        if n > 0:
            dlag = -eval_genlaguerre(n - 1, 2*l + 3, x_grid)
        phi.append(front * lag)
        dphi.append(lam*front*(((l + 1)/x_grid - 0.5)*lag + dlag))
    phi, dphi = np.array(phi), np.array(dphi)
    overlap = (phi * wr) @ phi.T
    inv_r = (phi * (wr / r)) @ phi.T
    kinetic = 0.5 * (dphi * wr) @ dphi.T
    kinetic += 0.5*l*(l + 1) * (phi * (wr / r**2)) @ phi.T
    r_matrix = (phi * (wr * r)) @ phi.T
    return overlap, inv_r, kinetic, r_matrix


# Closed forms against direct integration, and structure of the inverses
test_lam, test_N = 1.7, 8
largest_deviation = 0.0
for l in range(4):
    overlap, inv_r_q, kin_q, r_q = quadrature_matrices(test_N, l, test_lam)
    inv_r, kin = closed_matrices(test_N, l, test_lam)
    deviation = max(np.abs(overlap - np.eye(test_N)).max(),
                    np.abs(inv_r - inv_r_q).max(),
                    np.abs(kin - kin_q).max())
    largest_deviation = max(largest_deviation, deviation)
    assert deviation < 1e-10

    expected_inverse = r_q.copy()
    expected_inverse[-1, -1] -= test_N / test_lam
    assert np.allclose(np.linalg.inv(inv_r_q), expected_inverse, atol=1e-8)

    shifted = kin_q + test_lam**2/8 * np.eye(test_N)
    assert np.linalg.eigvalsh(shifted)[0] > 0
    assert np.linalg.eigvalsh(inv_r_q)[0] > 0
    inverse = np.linalg.inv(shifted)
    outside_band = np.triu(inverse, 2)
    assert np.abs(outside_band).max() < 1e-8 * np.abs(inverse).max()

# Laguerre sum rule, weighted orthogonality, and the two finite sums
for l in range(4):
    lag_low = np.array([eval_genlaguerre(k, 2*l + 1, x_grid)
                        for k in range(test_N)])
    envelope = np.exp(-x_grid/2) * x_grid**(l + 1)
    for n in range(test_N):
        direct = envelope * eval_genlaguerre(n, 2*l + 2, x_grid)
        summed = envelope * lag_low[:n + 1].sum(axis=0)
        assert np.allclose(direct, summed, rtol=0,
                           atol=1e-11*np.abs(direct).max())
        total = sum(sturmian_weight(k, l) for k in range(n + 1))
        assert (2*l + 2) * total == g_squared(n, l)
        total = sum((k + l + 1)*sturmian_weight(k, l) for k in range(n + 1))
        assert 2*(2*l + 3)*total == g_squared(n, l)*(2*n + 2*l + 3)
    norm = np.sqrt([float(sturmian_weight(k, l)) for k in range(test_N)])
    sturm = lag_low * envelope / norm[:, None]
    gram = (sturm * (x_weights / x_grid)) @ sturm.T
    assert np.allclose(gram, np.eye(test_N), atol=1e-10)

# Sturmian differential equation, symbolically, in the variable x
x = sp.symbols('x', positive=True)
for l in range(3):
    for k in range(4):
        S = x**(l + 1)*sp.exp(-x/2)*sp.assoc_laguerre(k, 2*l + 1, x)
        left = -sp.diff(S, x, 2)/2 + sp.Rational(l*(l + 1), 2)*S/x**2 + S/8
        right = sp.Rational(k + l + 1, 2)*S/x
        assert sp.simplify(sp.expand((left - right)*sp.exp(x/2))) == 0

# Exact bound states appear when lam = 2Z/nu and N >= nu - l
for charge, l, nu in [(3.0, 1, 4), (1.0, 0, 3), (2.0, 2, 3)]:
    for N in (nu - l, nu - l + 3):
        inv_r, kin = closed_matrices(N, l, 2*charge/nu)
        levels = np.linalg.eigvalsh(kin - charge*inv_r)
        assert abs(levels[nu - l - 1] + charge**2/(2*nu**2)) < 1e-11

# Worked example
Z, l, lam = 1.0, 0, 1.0
hartree_eV = physical_constants['Hartree energy in eV'][0]
inv_r, kin = closed_matrices(4, l, lam)
ham = kin - Z*inv_r


def show(title, matrix):
    print(title)
    for row in matrix:
        print('  ' + ' '.join(f'{value:10.6f}' for value in row))


print(f'Largest deviation, formulas vs quadrature: {largest_deviation:.1e}')
print(f'  (l = 0..3, N = {test_N}, lam = {test_lam} bohr^-1, atomic units)')
print(f'Example: Z = {Z:.0f}, l = {l}, lam = {lam:.1f} bohr^-1')
print('g_n^2, n = 0..3 (pure number):', [g_squared(n, l) for n in range(4)])
show('Matrix of 1/r (bohr^-1):', inv_r)
show('Matrix of T (hartree):', kin)
show('Matrix of H = T - Z/r (hartree):', ham)
show('Inverse of the 4x4 matrix of 1/r (bohr):', np.linalg.inv(inv_r))
show('Matrix of r by quadrature (bohr):', quadrature_matrices(4, l, lam)[3])

levels2, vectors2 = np.linalg.eigh(ham[:2, :2])
vector_2s = vectors2[:, 1] * np.sign(vectors2[1, 1])
predicted = np.array([-np.sqrt(g_squared(0, l)), np.sqrt(g_squared(1, l))])
predicted /= np.linalg.norm(predicted)
assert np.allclose(vector_2s, predicted, atol=1e-12)
print(f'N = 2 eigenvalues (hartree): {levels2[0]:.8f} {levels2[1]:.8f}')
print(f'2s vector for N = 2: {vector_2s[0]:.6f} {vector_2s[1]:.6f}')

exact_1s, exact_2s = -Z**2/2, -Z**2/8
print('N, E(1s) (hartree), E(1s) minus exact (hartree), E(2s) (hartree)')
previous = np.inf
for N in (1, 2, 3, 4, 6, 8, 10):
    inv_r, kin = closed_matrices(N, l, lam)
    levels = np.linalg.eigvalsh(kin - Z*inv_r)
    assert exact_1s - 1e-12 < levels[0] < previous
    previous = levels[0]
    second = '---'
    if N >= 2:
        assert abs(levels[1] - exact_2s) < 1e-12
        second = f'{levels[1]:.10f}'
    print(f'{N:3d} {levels[0]:.10f} {levels[0] - exact_1s:.2e} {second}')
assert abs(previous - exact_1s) < 1e-6
print(f'E(1s), N = 2: {levels2[0]*hartree_eV:.5f} eV')
print(f'E(1s), N = 10: {previous*hartree_eV:.5f} eV')
print(f'E(2s), N = 2: {levels2[1]*hartree_eV:.5f} eV')
print('every check passed')
```

Printed output:

```
Largest deviation, formulas vs quadrature: 9.2e-12
  (l = 0..3, N = 8, lam = 1.7 bohr^-1, atomic units)
Example: Z = 1, l = 0, lam = 1.0 bohr^-1
g_n^2, n = 0..3 (pure number): [2, 6, 12, 20]
Matrix of 1/r (bohr^-1):
    0.500000   0.288675   0.204124   0.158114
    0.288675   0.500000   0.353553   0.273861
    0.204124   0.353553   0.500000   0.387298
    0.158114   0.273861   0.387298   0.500000
Matrix of T (hartree):
    0.125000   0.144338   0.102062   0.079057
    0.144338   0.291667   0.294628   0.228218
    0.102062   0.294628   0.458333   0.451848
    0.079057   0.228218   0.451848   0.625000
Matrix of H = T - Z/r (hartree):
   -0.375000  -0.144338  -0.102062  -0.079057
   -0.144338  -0.208333  -0.058926  -0.045644
   -0.102062  -0.058926  -0.041667   0.064550
   -0.079057  -0.045644   0.064550   0.125000
Inverse of the 4x4 matrix of 1/r (bohr):
    3.000000  -1.732051  -0.000000   0.000000
   -1.732051   5.000000  -2.828427  -0.000000
   -0.000000  -2.828427   7.000000  -3.872983
    0.000000  -0.000000  -3.872983   5.000000
Matrix of r by quadrature (bohr):
    3.000000  -1.732051   0.000000   0.000000
   -1.732051   5.000000  -2.828427   0.000000
    0.000000  -2.828427   7.000000  -3.872983
    0.000000   0.000000  -3.872983   9.000000
N = 2 eigenvalues (hartree): -0.45833333 -0.12500000
2s vector for N = 2: -0.500000 0.866025
N, E(1s) (hartree), E(1s) minus exact (hartree), E(2s) (hartree)
  1 -0.3750000000 1.25e-01 ---
  2 -0.4583333333 4.17e-02 -0.1250000000
  3 -0.4893567769 1.06e-02 -0.1250000000
  4 -0.4978498864 2.15e-03 -0.1250000000
  6 -0.4999408950 5.91e-05 -0.1250000000
  8 -0.4999987271 1.27e-06 -0.1250000000
 10 -0.4999999758 2.42e-08 -0.1250000000
E(1s), N = 2: -12.47189 eV
E(1s), N = 10: -13.60569 eV
E(2s), N = 2: -3.40142 eV
every check passed
```
